**Logarithmic and Poisson objectives for multilayer X-ray reflectivity**

The program fits a simulated five-repeat multilayer by differential evolution followed by local least squares. Here \(\mu\) is the mean count, \(n\) the observed count, \(J\) the derivative of \(\ln\mu\) with respect to the parameters, and \(s\) an independent relative error per point. It asserts that the recursive reflectivity agrees with direct propagation of field and slope for sharp interfaces, and that the median deviation from a finely sliced rough profile is small. It also asserts the leading bias of \(\ln(n+c)\), recovery of the true parameters by both objectives, and agreement of the Poisson optimum with an independent solver. Repeated fits are compared with the predicted standard errors: for all five parameters under counting noise, and for the two thicknesses with extra relative error. For thickness A, the output shows a Poisson standard error 4.5 times smaller than the logarithmic one under pure counting noise, and a crossover at \(s\simeq1.7\%\). At twice that error the ranking is reversed, as the program asserts. The recovery counts from different starts apply to this model, data set, local solver and search budget.

## Program and output

```python
"""
Result under test: a multilayer X-ray reflectivity curve can be fitted by
differential evolution (DE) plus local least squares. Poisson weighting is more
precise for pure counting noise; the logarithmic objective becomes more precise
for a parameter when an independent relative error s exceeds a crossover.

Symbols: q = momentum transfer (1/nm), mu = mean counts, n = observed counts,
theta = (thickness A in nm, thickness B in nm, roughness in nm,
         delta of A in units of 1e-5, ln of incident counts I0),
J = d ln(mu) / d theta. Refractive index = 1 - delta + i beta.
"""
import numpy as np
from scipy.optimize import least_squares
from scipy.special import ndtr, xlog1py
from scipy.stats import poisson

WAVELENGTH = 0.154
K0 = 2 * np.pi / WAVELENGTH
REPEATS = 5
BACKGROUND = 2.0
BETA_RATIO_A = 0.08
U_B = 0.70e-5 - 1.5e-7j          # delta - i beta
U_SUB = 0.75e-5 - 1.7e-7j
q = np.linspace(0.2, 3.6, 137)
kz = q / 2
TRUE = np.array([3.0, 4.0, 0.4, 2.0, np.log(1e7)])
LOW = np.array([1.0, 1.0, 0.1, 1.0, TRUE[4] - 0.5])
HIGH = np.array([6.0, 6.0, 1.0, 3.0, TRUE[4] + 0.5])
NAMES = ["thickness A (nm)", "thickness B (nm)", "roughness (nm)",
         "delta A (1e-5)", "ln I0 (1)"]
P = len(TRUE)


def wave_number(u):
    return np.sqrt(kz**2 - 2 * K0**2 * u + 0j)


K_B, K_SUB = wave_number(U_B), wave_number(U_SUB)


def reflectivity(theta):
    """Recursive reflectivity for a batch of parameter vectors."""
    theta = np.atleast_2d(theta)
    d_a, d_b, rough, delta_a = (theta[:, i:i + 1] for i in range(4))
    k_a = wave_number(delta_a * 1e-5 * (1 - 1j * BETA_RATIO_A))

    def interface(k1, k2):
        return (k1 - k2) / (k1 + k2) * np.exp(-2 * k1 * k2 * rough**2)

    r_top, r_ab = interface(kz, k_a), interface(k_a, K_B)
    phase_a, phase_b = np.exp(2j * k_a * d_a), np.exp(2j * K_B * d_b)
    x = interface(K_B, K_SUB)
    for repeat in range(REPEATS):
        x = x * phase_b
        x = (r_ab + x) / (1 + r_ab * x)
        x = x * phase_a
        r = r_top if repeat == REPEATS - 1 else -r_ab
        x = (r + x) / (1 + r * x)
    return np.abs(x)**2


def mean_counts(theta):
    theta = np.atleast_2d(theta)
    return np.exp(theta[:, 4:5]) * reflectivity(theta) + BACKGROUND


def deviance_terms(mu, counts):
    x = (counts - mu) / mu
    return np.maximum(2 * mu * (xlog1py(1 + x, x) - x), 0)


def objective(theta, counts, kind):
    mu = mean_counts(theta)
    if kind == "log":
        return np.sum((np.log(counts + 0.5) - np.log(mu))**2, axis=1)
    return np.sum(deviance_terms(mu, counts), axis=1)


def mean_and_jacobian(theta, h=1e-4):
    shifts = h * np.eye(P)
    mu = mean_counts(np.vstack([theta, theta + shifts, theta - shifts]))
    logs = np.log(mu)
    return mu[0], ((logs[1:P + 1] - logs[P + 1:]) / (2 * h)).T


def refine(theta, counts, kind, iterations=30):
    """Gauss-Newton (log) or Fisher scoring (Poisson) with step halving."""
    theta = theta.copy()
    best = objective(theta, counts, kind)[0]
    for _ in range(iterations):
        mu, jac = mean_and_jacobian(theta)
        if kind == "log":
            weight = np.ones_like(mu)
            residual = np.log(counts + 0.5) - np.log(mu)
        else:
            weight = np.sqrt(mu)
            residual = (counts - mu) / mu
        step = np.linalg.lstsq(jac * weight[:, None], weight * residual,
                               rcond=None)[0]
        if np.max(np.abs(step)) < 1e-7:
            break
        scale, accepted = 1.0, False
        while scale > 1e-4:
            trial = np.clip(theta + scale * step, LOW, HIGH)
            value = objective(trial, counts, kind)[0]
            if value < best:
                accepted = True
                break
            scale /= 2
        if not accepted:
            break
        theta, best = trial, value
    return theta


def evolve(counts, kind, rng, size=40, generations=180):
    """Differential evolution with random base vector and bounded search."""
    pop = LOW + (HIGH - LOW) * rng.random((size, P))
    cost = objective(pop, counts, kind)
    for _ in range(generations):
        order = np.argsort(rng.random((size, size)) + 9 * np.eye(size), axis=1)
        a, b, c = pop[order[:, :3].T]
        mutant = a + rng.uniform(0.4, 0.9, (size, 1)) * (b - c)
        fresh = LOW + (HIGH - LOW) * rng.random((size, P))
        mutant = np.where((mutant < LOW) | (mutant > HIGH), fresh, mutant)
        cross = rng.random((size, P)) < 0.9
        cross[np.arange(size), rng.integers(P, size=size)] = True
        trial = np.where(cross, mutant, pop)
        trial_cost = objective(trial, counts, kind)
        better = trial_cost <= cost
        pop[better], cost[better] = trial[better], trial_cost[better]
    return pop[np.argmin(cost)]


def propagated_reflectivity(slabs):
    """Carry field and slope upward from the substrate through (u, d) slabs."""
    field, slope = np.ones_like(K_SUB), 1j * K_SUB
    for u, d in reversed(slabs):
        k = wave_number(u)
        co, si = np.cos(k * d), np.sin(k * d)
        field, slope = co * field - si / k * slope, k * si * field + co * slope
    r = (1j * kz * field - slope) / (1j * kz * field + slope)
    return np.abs(r)**2


def log_count_moments(mu, offset=0.5):
    """Bias and variance of ln(n + offset) by direct Poisson sums."""
    n = np.arange(0, 1000)
    prob = poisson.pmf(n[None, :], np.asarray(mu)[:, None])
    logs = np.log(n + offset)
    mean = prob @ logs
    variance = np.sum(prob * (logs[None, :] - mean[:, None])**2, axis=1)
    return mean - np.log(mu), variance


# Reflectivity: sharp interfaces, then graded interfaces.
u_a = TRUE[3] * 1e-5 * (1 - 1j * BETA_RATIO_A)
sharp = TRUE.copy()
sharp[2] = 0
slabs = [(u_a, TRUE[0]), (U_B, TRUE[1])] * REPEATS
sharp_error = np.max(np.abs(np.log(reflectivity(sharp)[0]
                                   / propagated_reflectivity(slabs))))
assert sharp_error < 1e-7
edges = np.concatenate([[0], np.cumsum([d for _, d in slabs])])
levels = np.array([0] + [u for u, _ in slabs] + [U_SUB])
slice_width = 0.05
z = np.arange(-3, edges[-1] + 3, slice_width) + slice_width / 2
profile = ndtr((z[:, None] - edges) / TRUE[2]) @ np.diff(levels)
graded = propagated_reflectivity([(u, slice_width) for u in profile])
rough_error = np.abs(np.log(reflectivity(TRUE)[0] / graded))
assert np.median(rough_error) < 0.05

# Offset in the logarithm.
bias_half = log_count_moments([50.0], 0.5)[0][0]
bias_one = log_count_moments([50.0], 1.0)[0][0]
assert abs(bias_one * 50 - 0.5) < 0.025
assert abs(bias_half) < 0.02 * abs(bias_one)
bias_low = log_count_moments([2.0], 0.5)[0][0]

# Predicted variances of both estimators.
mu_true, J = mean_and_jacobian(TRUE)
log_bias, log_var = np.zeros_like(mu_true), 1 / mu_true
few = mu_true < 500
log_bias[few], log_var[few] = log_count_moments(mu_true[few])
gain = {"Poisson": np.linalg.solve(J.T @ (J * mu_true[:, None]),
                                   (J * mu_true[:, None]).T),
        "log": np.linalg.solve(J.T @ J, J.T)}
count_var = {"Poisson": gain["Poisson"]**2 @ (1 / mu_true),
             "log": gain["log"]**2 @ log_var}
relative_var = {kind: np.sum(gain[kind]**2, axis=1) for kind in gain}
sd = {kind: np.sqrt(count_var[kind]) for kind in gain}
assert np.all(sd["log"] > sd["Poisson"])
crossover = np.sqrt((count_var["log"] - count_var["Poisson"])
                    / (relative_var["Poisson"] - relative_var["log"]))

# One data set: global search, local refinement, and local search alone.
data = np.random.default_rng(11).poisson(mu_true).astype(float)
SEEDS, STARTS = 4, 20
fit, distance, de_hits, local_hits = {}, {}, {}, {}
for kind in ("log", "Poisson"):
    def recovered(theta):
        return np.all(np.abs(theta - TRUE) < 6 * sd[kind])
    runs = []
    for seed in range(SEEDS):
        rough_fit = evolve(data, kind, np.random.default_rng(100 + seed))
        final = refine(rough_fit, data, kind)
        runs.append((objective(final, data, kind)[0], final, rough_fit))
    best_run = min(runs, key=lambda run: run[0])
    fit[kind] = best_run[1]
    distance[kind] = np.max(np.abs(best_run[2] - best_run[1]) / sd[kind])
    de_hits[kind] = sum(recovered(run[1]) for run in runs)
    start_rng = np.random.default_rng(77)
    starts = LOW + (HIGH - LOW) * start_rng.random((STARTS, P))
    local_hits[kind] = sum(recovered(refine(s, data, kind)) for s in starts)
    assert recovered(fit[kind])
    assert local_hits[kind] < STARTS


def signed_deviance(theta):
    mu = mean_counts(theta)[0]
    return np.sign(data - mu) * np.sqrt(deviance_terms(mu, data))


check = least_squares(signed_deviance, TRUE + 3 * sd["Poisson"],
                      x_scale=sd["Poisson"], xtol=1e-12, ftol=1e-12)
solver_gap = np.max(np.abs(check.x - fit["Poisson"]) / sd["Poisson"])
assert solver_gap < 0.05
dev = {kind: objective(fit[kind], data, "Poisson")[0] for kind in fit}
logsum = {kind: objective(fit[kind], data, "log")[0] for kind in fit}
assert 0.5 < dev["Poisson"] / (len(q) - P) < 1.6
assert dev["Poisson"] <= dev["log"] and logsum["log"] <= logsum["Poisson"]

# Repeated fits: pure counting noise, then extra independent relative error.
REPLICAS = 120
extra = 2 * crossover[0]
scatter, shift, predicted = {}, {}, {}
for s in (0.0, extra):
    noise_rng = np.random.default_rng(5)
    samples = {"log": [], "Poisson": []}
    for _ in range(REPLICAS):
        factor = np.exp(s * noise_rng.standard_normal(len(q)) - s**2 / 2)
        counts = noise_rng.poisson(mu_true * factor).astype(float)
        for kind in samples:
            samples[kind].append(refine(TRUE, counts, kind))
    for kind in samples:
        values = np.array(samples[kind])
        scatter[kind, s] = values.std(axis=0, ddof=1)
        shift[kind, s] = values.mean(axis=0) - TRUE
        predicted[kind, s] = np.sqrt(count_var[kind]
                                     + s**2 * relative_var[kind])
        # 120 replicas give about 6.5 percent sampling error in each scatter;
        # the rest of the tolerance allows for second-order terms.
        tested = slice(0, P) if s == 0 else slice(0, 2)
        ratio = scatter[kind, s][tested] / predicted[kind, s][tested]
        assert np.all(np.abs(ratio - 1) < 0.3), (kind, s, ratio)
for kind in gain:
    assert np.all(np.abs(shift[kind, 0.0]) < 0.5 * sd[kind])
assert scatter["Poisson", 0.0][0] < scatter["log", 0.0][0]
assert scatter["Poisson", extra][0] > scatter["log", extra][0]

print(f"wavelength {WAVELENGTH} nm; repeats {REPEATS}; points {len(q)}")
print(f"q range {q[0]:.2f} to {q[-1]:.2f} 1/nm; background {BACKGROUND} counts")
print(f"layer A beta/delta {BETA_RATIO_A}")
print(f"layer B delta {U_B.real:.2e}, beta {-U_B.imag:.2e}")
print(f"substrate delta {U_SUB.real:.2e}, beta {-U_SUB.imag:.2e}")
print(f"mean counts: min {mu_true.min():.2f}, max {mu_true.max():.3e}")
print(f"sharp-interface max |difference of ln R| {sharp_error:.1e}")
print(f"roughness |difference of ln R|: median {np.median(rough_error):.4f},"
      f" max {rough_error.max():.4f}")
print(f"bias of ln(n+1/2), ln(n+1) at mean 50: {bias_half:.2e}, {bias_one:.2e}")
print(f"bias of ln(n+1/2) at mean 2: {bias_low:.4f}")
print("parameter: lower bound, upper bound, true, log fit, Poisson fit")
for i, name in enumerate(NAMES):
    print(f" {name}: {LOW[i]:.3f}, {HIGH[i]:.3f}, {TRUE[i]:.5f},"
          f" {fit['log'][i]:.5f}, {fit['Poisson'][i]:.5f}")
print("predicted standard error: log, Poisson; crossover s* (percent)")
for i, name in enumerate(NAMES):
    print(f" {name}: {sd['log'][i]:.2e}, {sd['Poisson'][i]:.2e};"
          f" {100 * crossover[i]:.3f}")
for kind in fit:
    print(f"at {kind} optimum: deviance {dev[kind]:.2f},"
          f" log sum {logsum[kind]:.4f}")
    print(f" DE endpoint to optimum, largest {distance[kind]:.3f} std errors")
    print(f" recovered: DE+local {de_hits[kind]}/{SEEDS},"
          f" local only {local_hits[kind]}/{STARTS}")
print(f"independent solver gap {solver_gap:.1e} std errors")
print("decade of mean counts: points, share of thickness-A information with other parameters fixed (%)")
decade = np.floor(np.log10(mu_true)).astype(int)
info_p, info_l = mu_true * J[:, 0]**2, J[:, 0]**2
for k in np.unique(decade):
    m = decade == k
    print(f" 1e{k} to 1e{k + 1}: {m.sum()}, Poisson"
          f" {100 * info_p[m].sum() / info_p.sum():.4f},"
          f" log {100 * info_l[m].sum() / info_l.sum():.2f}")
print(f"thickness-A scatter in {REPLICAS} repeated fits (nm)")
for s in (0.0, extra):
    for kind in ("log", "Poisson"):
        print(f" extra error {100 * s:.3f} %, {kind}: observed"
              f" {scatter[kind, s][0]:.2e}, predicted"
              f" {predicted[kind, s][0]:.2e}")
print("OK")
```

It prints:

```
wavelength 0.154 nm; repeats 5; points 137
q range 0.20 to 3.60 1/nm; background 2.0 counts
layer A beta/delta 0.08
layer B delta 7.00e-06, beta 1.50e-07
substrate delta 7.50e-06, beta 1.70e-07
mean counts: min 16.21, max 9.252e+06
sharp-interface max |difference of ln R| 1.2e-13
roughness |difference of ln R|: median 0.0022, max 0.0412
bias of ln(n+1/2), ln(n+1) at mean 50: -1.74e-05, 1.00e-02
bias of ln(n+1/2) at mean 2: 0.0259
parameter: lower bound, upper bound, true, log fit, Poisson fit
 thickness A (nm): 1.000, 6.000, 3.00000, 3.00348, 3.00005
 thickness B (nm): 1.000, 6.000, 4.00000, 3.99530, 3.99991
 roughness (nm): 0.100, 1.000, 0.40000, 0.40080, 0.40047
 delta A (1e-5): 1.000, 3.000, 2.00000, 1.99844, 2.00018
 ln I0 (1): 15.618, 16.618, 16.11810, 16.11822, 16.11795
predicted standard error: log, Poisson; crossover s* (percent)
 thickness A (nm): 2.89e-03, 6.42e-04; 1.691
 thickness B (nm): 3.35e-03, 6.61e-04; 1.799
 roughness (nm): 2.37e-03, 5.38e-04; 0.629
 delta A (1e-5): 7.58e-03, 3.17e-04; 2.705
 ln I0 (1): 9.58e-03, 1.21e-04; 3.137
at log optimum: deviance 352.88, log sum 0.5126
 DE endpoint to optimum, largest 0.000 std errors
 recovered: DE+local 4/4, local only 1/20
at Poisson optimum: deviance 165.96, log sum 0.5446
 DE endpoint to optimum, largest 0.014 std errors
 recovered: DE+local 4/4, local only 17/20
independent solver gap 3.3e-06 std errors
decade of mean counts: points, share of thickness-A information with other parameters fixed (%)
 1e1 to 1e2: 20, Poisson 1.1079, log 71.43
 1e2 to 1e3: 37, Poisson 2.3603, log 19.76
 1e3 to 1e4: 24, Poisson 8.2517, log 6.16
 1e4 to 1e5: 23, Poisson 29.4712, log 2.30
 1e5 to 1e6: 15, Poisson 36.9879, log 0.31
 1e6 to 1e7: 18, Poisson 21.8209, log 0.05
thickness-A scatter in 120 repeated fits (nm)
 extra error 0.000 %, log: observed 2.75e-03, predicted 2.89e-03
 extra error 0.000 %, Poisson: observed 5.82e-04, predicted 6.42e-04
 extra error 3.382 %, log: observed 3.10e-03, predicted 3.13e-03
 extra error 3.382 %, Poisson: observed 5.69e-03, predicted 5.79e-03
OK
```
